# Why a narrow guard gap adds half its width to the radius: a program that tests the result

```python
"""Guarded disc: a narrow coplanar gap g adds g/2 to the effective radius.

Result under test, for g << d << a (sample thickness d, disc radius a):
  a_eff = a + g/2 - kappa*pi*g^2/(16 d) - (g^2/(16 a))*(ln(d/g) + O(1)),
  kappa = eps_s/(eps_s + eps_b), eps_s sample, eps_b medium behind.
a_eff is defined by C = eps_s*pi*a_eff^2/d, C from the whole disc charge.
The disc charge comes from a finite-volume solution of Laplace's equation.
Inside the solver all lengths are in units of d and permittivities relative.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import epsilon_0, k as k_B, e as q_e

RADIUS, GUARD, HEIGHT = 10.0, 10.0, 2.0   # disc, guard width, space behind


def graded(length, gap, level):
    """Distances from an electrode edge, fine near it and coarse far away."""
    scale = gap / 2
    n = level * int(round(10 * np.log1p(length / scale)))
    return scale * np.expm1(np.log1p(length / scale) * np.arange(n + 1) / n)


def stiffness(c):
    """Matrix of a chain of nodes joined by conductances c."""
    return sp.diags([-c, np.r_[c, 0] + np.r_[0, c], -c], [-1, 0, 1])


@lru_cache(maxsize=None)
def solve(gap, eps_s, planar=False, level=2, lift=0.0, wall=0.0,
          lid=False, guard_v=1.0):
    """Return shift of the effective edge, cell edges, disc charge by column,
    and actual guard lift. Medium behind has relative permittivity 1."""
    n_gap = 20 * level
    x = np.concatenate([RADIUS - graded(RADIUS, gap, level)[::-1],
                        RADIUS + gap * np.arange(1, n_gap) / n_gap,
                        RADIUS + gap + graded(GUARD, gap, level)])
    z = np.concatenate([-graded(1.0, gap, level)[::-1],
                        graded(HEIGHT, gap, level)[1:]])
    xm, zm = (x[1:] + x[:-1]) / 2, (z[1:] + z[:-1]) / 2
    dx, dz = np.diff(x), np.diff(z)
    edges = np.r_[x[0], xm, x[-1]]
    area = np.diff(edges) if planar else np.diff(edges**2) / 2
    side = np.ones_like(xm) if planar else xm
    eps = np.where(zm < 0, eps_s, 1.0)
    wz = (np.r_[eps * dz, 0] + np.r_[0, eps * dz]) / 2
    lap = (sp.kron(sp.diags(area), stiffness(eps / dz))
           + sp.kron(stiffness(side / dx), sp.diags(wz))).tocsr()
    X, Z = np.meshgrid(x, z, indexing="ij")
    tiny = 1e-9
    z_guard = z[np.argmin(abs(z - lift))]
    disc = (X <= RADIUS + tiny) & (Z >= -tiny) & (Z <= wall + tiny)
    guard = ((X >= RADIUS + gap - tiny) & (Z >= z_guard - tiny)
             & (Z <= z_guard + wall + tiny))
    fixed = disc | guard
    fixed[:, 0] = True                      # counter electrode at zero
    phi = np.zeros(X.shape)
    phi[disc] = 1.0
    phi[guard] = guard_v
    if lid:                                 # shield at electrode potential
        fixed[:, -1] = True
        phi[:, -1] = 1.0
    free = np.flatnonzero(~fixed.ravel())
    phi = phi.ravel()
    rhs = -(lap @ phi)[free]
    phi[free] = spsolve(lap[free][:, free].tocsc(), rhs,
                        permc_spec="MMD_AT_PLUS_A")
    charge = (lap @ phi).reshape(X.shape)
    column = (charge * disc).sum(axis=1)
    total = column.sum() / eps_s
    reach = total if planar else np.sqrt(2 * total)
    return reach - RADIUS, edges, column, z_guard


def shift(gap, eps_s, **options):
    """Edge shift extrapolated linearly in mesh size from two meshes."""
    return (2 * solve(gap, eps_s, level=2, **options)[0]
            - solve(gap, eps_s, level=1, **options)[0])


def thickness_loss(gap, eps_s):
    return eps_s / (eps_s + 1) * np.pi * gap**2 / 16


# Example: semi-insulating GaAs wafer, rough typical values
eps_r, d_mm, g_mm, freq = 13.0, 0.5, 0.1, 1e6
a_mm = RADIUS * d_mm
g0 = g_mm / d_mm
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"thickness d: {d_mm:.2f} mm; disc radius a: {a_mm:.2f} mm")
print(f"gap g: {g_mm:.3f} mm; guard width: {GUARD*d_mm:.2f} mm")
print(f"height of space behind electrodes: {HEIGHT*d_mm:.2f} mm")

# Limit of small gap in the round cell
# (mesh error of the gain: about 0.005 um at the widest gap, less at the others)
gaps = [g0, g0 / 2, g0 / 4, g0 / 8]
round_shift = [shift(g, eps_r) for g in gaps]
ratio = [s / g for s, g in zip(round_shift, gaps)]
for g, s, f in zip(gaps, round_shift, ratio):
    print(f"gap {g*d_mm*1e3:.1f} um: radius gain {s*d_mm*1e3:.3f} um,"
          f" gain/gap {f:.4f}")
limit = 2 * ratio[3] - ratio[2]
print(f"gain/gap extrapolated to zero gap: {limit:.5f}")
assert all(abs(ratio[i + 1] - 0.5) < abs(ratio[i] - 0.5) for i in range(3))
assert abs(limit - 0.5) < 1e-3

# Charge gathered near the rim, straight edge, two permittivity ratios
for er in (1.0, eps_r):
    g = gaps[3]
    c = g / 2
    _, edges, column, _ = solve(g, er, planar=True)
    dist = RADIUS + c - edges[:-1]
    i = np.argmin(abs(dist - 3 * c))
    found = column[i:].sum() / er / c
    law = np.sqrt((dist[i] / c)**2 - 1)
    print(f"rim charge, eps ratio {er:.0f}, to x/c={dist[i]/c:.3f}:"
          f" solver {found:.4f}, law {law:.4f}")
    assert abs(found - law) < 0.02          # mesh error at the sharp edge

# Loss from finite thickness, straight edge
for er in (1.0, eps_r):
    g = gaps[1]
    found, law = g / 2 - shift(g, er, planar=True), thickness_loss(g, er)
    print(f"thickness loss, eps ratio {er:.0f}, gap {g*d_mm*1e3:.0f} um:"
          f" solver {found*d_mm*1e3:.4f} um, law {law*d_mm*1e3:.4f} um")
    assert abs(found / law - 1) < 0.03      # mesh and next order in g/d

# Curvature: coefficient of the logarithm from two gaps
bend = {i: shift(gaps[i], eps_r, planar=True) - round_shift[i]
        for i in (0, 1, 3)}
scaled = {i: bend[i] * 16 * RADIUS / gaps[i]**2 for i in bend}
slope = (scaled[3] - scaled[1]) / np.log(gaps[1] / gaps[3])
print(f"curvature logarithm, coefficient over g^2/(16a): {slope:.3f}")
assert abs(slope - 1) < 0.10                # mesh and higher orders

# Shield behind the electrodes, equal permittivities
g = gaps[1]
found = shift(g, 1.0, planar=True) - shift(g, 1.0, planar=True, lid=True)
law = thickness_loss(g, 1.0) / HEIGHT
print(f"shield loss, eps ratio 1, gap {g*d_mm*1e3:.0f} um:"
      f" solver {found*d_mm*1e3:.4f} um, law {law*d_mm*1e3:.4f} um")
assert abs(found / law - 1) < 0.04

# Symmetry kept (both electrodes thick) and symmetry broken (guard lifted)
thin = solve(g0, eps_r)[0] / g0
thick = solve(g0, eps_r, wall=g0)[0] / g0
print(f"gain/gap on one mesh: thin {thin:.4f}, both thick {thick:.4f}")
assert thin < thick < 0.5
lifted, _, _, z_up = solve(g, 1.0, lift=g)
level_gain = solve(g, 1.0)[0]
print(f"eps ratio 1, coplanar guard: gain/gap {level_gain/g:.4f}")
print(f"eps ratio 1, guard lifted {z_up/g:.3f} g: gain/gap {lifted/g:.4f}")
assert abs(level_gain / g - 0.5) < 0.03 and abs(lifted / g - 0.5) > 0.1

# Capacitance of the example and the error of each choice of radius
def cap_pF(radius_mm):
    return epsilon_0 * eps_r * np.pi * radius_mm**2 / d_mm * 1e-3 * 1e12

a_eff = a_mm + round_shift[0] * d_mm
C = cap_pF(a_eff)
print(f"effective radius: {a_eff:.5f} mm; capacitance: {C:.4f} pF")
errors = []
for name, r in (("a", a_mm), ("a+g/2", a_mm + g_mm / 2), ("a+g", a_mm + g_mm)):
    errors.append(100 * (C / cap_pF(r) - 1))
    print(f"radius {name}: C {cap_pF(r):.4f} pF,"
          f" permittivity error {errors[-1]:+.3f} %")
assert abs(errors[1]) < 0.2 * min(abs(errors[0]), abs(errors[2]))

# Sizes of neglected effects for the example
loss = thickness_loss(g0, eps_r) * d_mm * 1e3
print(f"thickness loss of radius (law): {loss:.3f} um")
print(f"curvature loss of radius (solver): {bend[0]*d_mm*1e3:.3f} um")
print(f"shield loss of radius (law): {loss/eps_r/HEIGHT:.3f} um")
metal_um = 0.2
print(f"electrode thickness {metal_um} um, over gap: {metal_um/g_mm/1e3:.4f}")
q_ref = solve(g0, eps_r)[2].sum()
q_off = solve(g0, eps_r, guard_v=0.999)[2].sum()
print(f"guard low by 1 mV per V, on one mesh: C changes {100*(q_off/q_ref-1):+.4f} %")
print(f"guard width factor, inside sample only, exp(-pi w/d): {np.exp(-np.pi*GUARD):.1e}")
rho, E_act = 1e8, 0.75                      # ohm cm, eV, rough
tan300 = 1 / (2 * np.pi * freq * epsilon_0 * eps_r * rho * 1e-2)
tan350 = tan300 * np.exp(E_act * q_e / k_B * (1 / 300 - 1 / 350))
print(f"resistivity at 300 K (rough): {rho:.0e} ohm cm;"
      f" activation (rough): {E_act} eV")
print(f"loss tangent at {freq/1e6:.0f} MHz: 300 K {tan300:.5f},"
      f" 350 K {tan350:.4f}")
field, breakdown = 1.0 / (d_mm * 0.1) * 1e-6, 0.4
print(f"field at 1 V: {field:.1e} MV/cm;"
      f" breakdown (rough): {breakdown} MV/cm")
assert field < 1e-3 * breakdown
print("all good")
```

It prints:

```
relative permittivity (rough): 13
thickness d: 0.50 mm; disc radius a: 5.00 mm
gap g: 0.100 mm; guard width: 5.00 mm
height of space behind electrodes: 1.00 mm
gap 100.0 um: radius gain 46.114 um, gain/gap 0.4611
gap 50.0 um: radius gain 24.004 um, gain/gap 0.4801
gap 25.0 um: radius gain 12.245 um, gain/gap 0.4898
gap 12.5 um: radius gain 6.185 um, gain/gap 0.4948
gain/gap extrapolated to zero gap: 0.49978
rim charge, eps ratio 1, to x/c=3.074: solver 2.9128, law 2.9067
rim charge, eps ratio 13, to x/c=3.074: solver 2.9128, law 2.9067
thickness loss, eps ratio 1, gap 50 um: solver 0.4914 um, law 0.4909 um
thickness loss, eps ratio 13, gap 50 um: solver 0.9122 um, law 0.9116 um
curvature logarithm, coefficient over g^2/(16a): 1.007
shield loss, eps ratio 1, gap 50 um: solver 0.2456 um, law 0.2454 um
gain/gap on one mesh: thin 0.4626, both thick 0.4639
eps ratio 1, coplanar guard: gain/gap 0.4884
eps ratio 1, guard lifted 1.008 g: gain/gap 1.2683
effective radius: 5.04611 mm; capacitance: 18.4156 pF
radius a: C 18.0806 pF, permittivity error +1.853 %
radius a+g/2: C 18.4440 pF, permittivity error -0.154 %
radius a+g: C 18.8110 pF, permittivity error -2.102 %
thickness loss of radius (law): 3.646 um
curvature loss of radius (solver): 0.248 um
shield loss of radius (law): 0.140 um
electrode thickness 0.2 um, over gap: 0.0020
guard low by 1 mV per V, on one mesh: C changes +0.0138 %
guard width factor, inside sample only, exp(-pi w/d): 2.3e-14
resistivity at 300 K (rough): 1e+08 ohm cm; activation (rough): 0.75 eV
loss tangent at 1 MHz: 300 K 0.00138, 350 K 0.0872
field at 1 V: 2.0e-05 MV/cm; breakdown (rough): 0.4 MV/cm
all good
```
